# Thermionic emission across a heterojunction with unequal effective masses: a numerical check

```python
"""Thermionic emission over a heterojunction with unequal masses.

Result under test (atomic units, nondegenerate emitter, Fermi level mu):
    J = M (kT)^2 / (2 pi^2) * exp(-(offset - mu)/kT)
    M = m2                                        if m2 <= m1
    M = m2 - (m2-m1) exp(-m1*offset/((m2-m1)kT))  if m2 > m1
m1: emitter mass, m2: barrier-side mass, offset: band edge of side 2
above that of side 1. Energy and parallel wavevector are conserved and
each mode that propagates on both sides is fully transmitted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
CURRENT_A = const.physical_constants["atomic unit of current"][0]
VELOCITY_M_S = const.physical_constants["atomic unit of velocity"][0]
BOHR_NM = BOHR_M * 1e9
BOHR_CM = BOHR_M * 1e2
KB_EV = const.k / const.e
J_UNIT = CURRENT_A / BOHR_CM**2          # A/cm2 per atomic unit


def richardson_mass(m1, m2, offset, kt):
    """Derived formula for the mass M in the Richardson constant."""
    if m2 <= m1:
        return m2
    return m2 - (m2 - m1) * np.exp(-m1 * offset / ((m2 - m1) * kt))


def summed_mass(m_in, edge_in, m_out, edge_out, kt, points=2500,
                conserve_parallel=True):
    """M from a direct sum of velocity times occupation over incident k."""
    barrier = max(edge_in, edge_out)
    k_max = np.sqrt(2 * m_in * (barrier - edge_in + 25 * kt))
    step = k_max / points
    k = (np.arange(points) + 0.5) * step
    kz, kp = k[:, None], k[None, :]
    energy = edge_in + (kz**2 + kp**2) / (2 * m_in)
    if conserve_parallel:
        is_open = 2 * m_out * (energy - edge_out) - kp**2 > 0
    else:
        is_open = kz**2 / (2 * m_in) + edge_in > edge_out + 0 * kp
    flux = kz / m_in * np.exp(-(energy - barrier) / kt) * 2 * np.pi * kp
    current = 2 / (2 * np.pi)**3 * np.sum(flux * is_open) * step**2
    return current * 2 * np.pi**2 / kt**2


def transmission(energy, half_kp2, left, layers, right):
    """Flux transmission; psi and psi'/m are continuous.
    left, right = (mass, edge); layers = list of (mass, edge, thickness)."""
    def normal_k(mass, edge):
        return np.sqrt(2 * mass * (energy - edge) - 2 * half_kp2 + 0j)
    k_left, k_right = normal_k(*left), normal_k(*right)
    psi = np.ones_like(k_right)
    slope = 1j * k_right / right[0]
    for mass, edge, thickness in reversed(layers):
        k = normal_k(mass, edge) + 1e-12
        c, s = np.cos(k * thickness), np.sin(k * thickness)
        psi, slope = (c * psi - mass / k * s * slope,
                      k / mass * s * psi + c * slope)
    incoming = (psi + left[0] * slope / (1j * k_left)) / 2
    velocity_ratio = (k_right.real / right[0]) / (k_left.real / left[0])
    return velocity_ratio / np.abs(incoming)**2


def linear_grade(m1, m2, offset, width, count):
    fractions = (np.arange(count) + 0.5) / count
    return [(m1 + (m2 - m1) * f, offset * f, width / count)
            for f in fractions]


# Inputs of the example: rough typical values for InP / GaAsSb
m_emitter, m_barrier = 0.080, 0.045
offset_ev, temperature, density_cm3 = 0.15, 300.0, 1e17
base_width_nm, base_mobility, base_gap_ev = 25.0, 1000.0, 0.75
offset_error_ev, hot_temperature = 0.02, 400.0

offset = offset_ev / HARTREE_EV
kt_ev = KB_EV * temperature
kt = kt_ev / HARTREE_EV

# Mass formula against the direct sum, both mass orders, several offsets.
# The tolerance covers grid cells cut by the edge of the open region.
cases = [(0.080, 0.045, 0.15), (0.300, 0.045, 0.15), (0.080, 0.045, 0.01),
         (0.045, 0.080, 0.15), (0.045, 0.080, 0.01), (0.045, 0.080, 0.0)]
for m1, m2, step_ev in cases:
    step_h = step_ev / HARTREE_EV
    direct = summed_mass(m1, 0.0, m2, step_h, kt)
    assert abs(direct / richardson_mass(m1, m2, step_h, kt) - 1) < 2e-3

# Return flux equals forward flux at a common Fermi level
for m1, m2, step_ev in [(0.080, 0.045, 0.15), (0.045, 0.080, 0.01)]:
    step_h = step_ev / HARTREE_EV
    forward = summed_mass(m1, 0.0, m2, step_h, kt)
    backward = summed_mass(m2, step_h, m1, 0.0, kt)
    assert abs(forward / backward - 1) < 2e-3

mass_fine = summed_mass(m_emitter, 0.0, m_barrier, offset, kt)
mass_coarse = summed_mass(m_emitter, 0.0, m_barrier, offset, kt, 1250)
mass_return = summed_mass(m_barrier, offset, m_emitter, 0.0, kt)
mass_naive = summed_mass(m_emitter, 0.0, m_barrier, offset, kt,
                         conserve_parallel=False)
# The normal-energy rule has a straight edge on the grid: larger error
assert abs(mass_naive / m_emitter - 1) < 1e-2

# Richardson constant: atomic units against SI constants
richardson_free = (KB_EV / HARTREE_EV)**2 / (2 * np.pi**2) * J_UNIT
richardson_si = (4 * np.pi * const.e * const.m_e * const.k**2
                 / const.h**3 * 1e-4)
assert abs(richardson_free / richardson_si - 1) < 1e-6

# Emission velocity: direct flux divided by directly integrated density
v_emission = np.sqrt(kt / (2 * np.pi * m_barrier))
k_top = np.sqrt(2 * m_barrier * 40 * kt)
density_sum = quad(lambda k: k**2 / np.pi**2
                   * np.exp(-k**2 / (2 * m_barrier * kt)),
                   0, k_top, epsabs=0)[0]
flux_sum = mass_return * kt**2 / (2 * np.pi**2)
assert abs(flux_sum / density_sum / v_emission - 1) < 2e-3


def forward_current(temp):
    """Fermi level (hartree) and current (a.u.) at fixed emitter density."""
    thermal = KB_EV * temp / HARTREE_EV
    states = 2 * (m_emitter * thermal / (2 * np.pi))**1.5
    level = thermal * np.log(density_cm3 * BOHR_CM**3 / states)
    mass = richardson_mass(m_emitter, m_barrier, offset, thermal)
    return level, (mass * thermal**2 / (2 * np.pi**2)
                   * np.exp(-(offset - level) / thermal))


fermi, current = forward_current(temperature)
current_hot = forward_current(hot_temperature)[1]

# Fermi statistics at the same emitter density
density_ratio = np.exp(fermi / kt)


def fermi_half(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda t: 2 * t**2 / (1 + np.exp(t**2 - eta)), 0, 7)[0]


eta_exact = brentq(lambda eta: fermi_half(eta) - density_ratio, -10, 10)
eta_top = eta_exact - offset / kt
supply = quad(lambda x: x / (1 + np.exp(x - eta_top)), 0, 50, epsabs=0)[0]
degeneracy_factor = supply / np.exp((fermi - offset) / kt)

# Abrupt-step formula against propagation through a very thin grade
left, right = (m_emitter, 0.0), (m_barrier, offset)
for x, y in [(0.2, 0.5), (1.0, 1.0), (3.0, 0.1)]:
    energy, half_kp2 = offset + kt * (x + y), m_barrier * kt * y
    v1 = np.sqrt(2 * m_emitter * energy - 2 * half_kp2) / m_emitter
    v2 = np.sqrt(2 * m_barrier * kt * x) / m_barrier
    thin = linear_grade(m_emitter, m_barrier, offset, 1e-3, 10)
    numeric = transmission(energy, half_kp2, left, thin, right)
    assert abs(numeric - 4 * v1 * v2 / (v1 + v2)**2) < 1e-4

# Flux-averaged transmission for abrupt and graded steps
nodes, node_weights = np.polynomial.legendre.leggauss(80)
y_nodes, y_weights = np.polynomial.laguerre.laggauss(16)


def average_transmission(layers):
    t = 2.5 * (nodes + 1)
    weight = (2.5 * node_weights * 2 * t * np.exp(-t**2))[:, None]
    energy = offset + kt * (t[:, None]**2 + y_nodes[None, :])
    half_kp2 = m_barrier * kt * y_nodes[None, :]
    trans = transmission(energy, half_kp2, left, layers, right)
    return np.sum(weight * y_weights[None, :] * trans)


def graded_average(width_nm, count):
    return average_transmission(linear_grade(
        m_emitter, m_barrier, offset, width_nm / BOHR_NM, count))


trans_abrupt = average_transmission([])
trans_20 = graded_average(20.0, 400)
trans_200 = graded_average(200.0, 400)
trans_200_fine = graded_average(200.0, 800)
assert trans_abrupt < trans_20 < trans_200_fine < 1
assert 1 - trans_200_fine < 0.5 * (1 - trans_abrupt)
assert abs(trans_200_fine - trans_200) < 2e-3


# Tunnelling below the barrier edge through a base of finite width
def tunnel_fraction(count):
    s, w = np.polynomial.legendre.leggauss(count)
    s, w = (s[:, None] + 1) / 2, w[:, None] / 2
    y = y_nodes[None, :]
    depth_max = offset + kt * y * (1 - m_barrier / m_emitter)
    depth = depth_max * s**2
    slab = [(m_barrier, offset, base_width_nm / BOHR_NM)]
    trans = transmission(offset - depth + kt * y, m_barrier * kt * y,
                         left, slab, left)
    return np.sum(w * 2 * depth_max * s / kt * np.exp(depth / kt)
                  * y_weights[None, :] * trans)


tunnelling = tunnel_fraction(200)
assert abs(tunnel_fraction(100) - tunnelling) < 1e-4

# Nonparabolic barrier band: e(1+alpha e) = k^2/(2 m2), flux by quadrature
alpha = HARTREE_EV / base_gap_ev


def nonparabolic_flux(k):
    band = (np.sqrt(1 + 2 * alpha * k**2 / m_barrier) - 1) / (2 * alpha)
    speed = k / (m_barrier * (1 + 2 * alpha * band))
    return k**2 * speed * np.exp(-band / kt) / (4 * np.pi**2)


k_top = np.sqrt(2 * m_barrier * 80 * kt)
flux_np = quad(nonparabolic_flux, 0, k_top, epsabs=0, limit=200)[0]
nonparabolic_factor = 1 + 2 * alpha * kt
flux_parabolic = m_barrier * kt**2 / (2 * np.pi**2)
assert abs(flux_np / flux_parabolic / nonparabolic_factor - 1) < 1e-5

# Backscattering in the base: two-flux equations, absorbing collector
v_emission_cm = v_emission * VELOCITY_M_S * 100
diffusion = base_mobility * kt_ev                     # cm2/s
width_cm = base_width_nm * 1e-7
free_path_cm = diffusion / v_emission_cm
base_factor = 1 / (1 + v_emission_cm * width_cm / diffusion)
transfer = expm(np.array([[-1.0, 1.0], [-1.0, 1.0]])
                * width_cm / free_path_cm)
flux_back = -transfer[1, 0] / transfer[1, 1]
flux_out = transfer[0, 0] + transfer[0, 1] * flux_back
assert abs(flux_out - base_factor) < 1e-10
density_drop = (1 + flux_back - flux_out) / (2 * v_emission_cm)
assert abs(diffusion * density_drop / width_cm - flux_out) < 1e-10

print(f"emitter mass: {m_emitter:.3f} m_e")
print(f"barrier-side mass: {m_barrier:.3f} m_e")
print(f"band offset: {offset_ev:.3f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kt_ev:.5f} eV")
print(f"emitter density: {density_cm3:.1e} cm^-3")
print(f"Fermi level from emitter edge: {fermi * HARTREE_EV:.4f} eV")
print(f"offset minus Fermi level: {(offset - fermi) * HARTREE_EV:.4f} eV")
print(f"Richardson constant, free mass: {richardson_free:.2f} A/cm2K2")
print(f"Richardson constant, junction: "
      f"{richardson_free * m_barrier:.3f} A/cm2K2")
print(f"Richardson constant, emitter mass: "
      f"{richardson_free * m_emitter:.3f} A/cm2K2")
print(f"emission velocity: {v_emission_cm:.3e} cm/s")
print(f"forward current: {current * J_UNIT:.1f} A/cm2")
print(f"forward current: {current:.3e} atomic units")
print(f"M from direct sum, forward: {mass_fine:.5f} m_e")
print(f"M from direct sum, return: {mass_return:.5f} m_e")
print(f"mesh shift of M, 1250 to 2500: {mass_fine - mass_coarse:.1e} m_e")
print(f"M from normal-energy rule: {mass_naive:.3f} m_e")
print(f"normal-energy rule, forward/return: {mass_naive / mass_return:.2f}")
print("exchanged masses (model): emitter 0.045, barrier 0.080 m_e")
for step_ev in (0.0, 0.01, 0.05, 0.15):
    value = richardson_mass(m_barrier, m_emitter, step_ev / HARTREE_EV, kt)
    print(f"  offset {step_ev:.2f} eV: M = {value:.5f} m_e")
crossing = m_emitter * offset_ev / (m_emitter - m_barrier)
print(f"  equal-disc energy at offset 0.15 eV: {crossing:.4f} eV")
print(f"mean transmission, abrupt step: {trans_abrupt:.3f}")
print(f"mean transmission, 20 nm grade: {trans_20:.3f}")
print(f"mean transmission, 200 nm grade: {trans_200_fine:.3f}")
print(f"layer shift, 400 to 800 layers: {trans_200_fine - trans_200:.1e}")
print(f"base width: {base_width_nm:.0f} nm")
print(f"tunnelling / ideal forward current: {tunnelling:.4f}")
print(f"Fermi-statistics factor at fixed density: {degeneracy_factor:.4f}")
print(f"base gap for nonparabolicity: {base_gap_ev:.2f} eV")
print(f"nonparabolic factor: {nonparabolic_factor:.4f}")
print(f"base mobility: {base_mobility:.0f} cm2/Vs")
print(f"base diffusion constant: {diffusion:.2f} cm2/s")
print(f"base mean free path: {free_path_cm * 1e7:.1f} nm")
print(f"net/forward current with base scattering: {base_factor:.3f}")
print(f"offset error considered: {offset_error_ev:.2f} eV")
print(f"current factor of that error: {np.exp(offset_error_ev / kt_ev):.2f}")
print(f"forward current at {hot_temperature:.0f} K: "
      f"{current_hot * J_UNIT:.1f} A/cm2")
print(f"current ratio, {hot_temperature:.0f} K to {temperature:.0f} K: "
      f"{current_hot / current:.2f}")
print("no test failed")
```

Output:

```
emitter mass: 0.080 m_e
barrier-side mass: 0.045 m_e
band offset: 0.150 eV
temperature: 300 K
thermal energy kT: 0.02585 eV
emitter density: 1.0e+17 cm^-3
Fermi level from emitter edge: -0.0449 eV
offset minus Fermi level: 0.1949 eV
Richardson constant, free mass: 120.17 A/cm2K2
Richardson constant, junction: 5.408 A/cm2K2
Richardson constant, emitter mass: 9.614 A/cm2K2
emission velocity: 1.268e+07 cm/s
forward current: 258.9 A/cm2
forward current: 1.095e-12 atomic units
M from direct sum, forward: 0.04501 m_e
M from direct sum, return: 0.04500 m_e
mesh shift of M, 1250 to 2500: -5.7e-07 m_e
M from normal-energy rule: 0.080 m_e
normal-energy rule, forward/return: 1.78
exchanged masses (model): emitter 0.045, barrier 0.080 m_e
  offset 0.00 eV: M = 0.04500 m_e
  offset 0.01 eV: M = 0.05871 m_e
  offset 0.05 eV: M = 0.07709 m_e
  offset 0.15 eV: M = 0.07998 m_e
  equal-disc energy at offset 0.15 eV: 0.3429 eV
mean transmission, abrupt step: 0.779
mean transmission, 20 nm grade: 0.910
mean transmission, 200 nm grade: 0.974
layer shift, 400 to 800 layers: -1.2e-05
base width: 25 nm
tunnelling / ideal forward current: 0.0128
Fermi-statistics factor at fixed density: 1.0639
base gap for nonparabolicity: 0.75 eV
nonparabolic factor: 1.0689
base mobility: 1000 cm2/Vs
base diffusion constant: 25.85 cm2/s
base mean free path: 20.4 nm
net/forward current with base scattering: 0.449
offset error considered: 0.02 eV
current factor of that error: 2.17
forward current at 400 K: 1275.3 A/cm2
current ratio, 400 K to 300 K: 4.93
no test failed
```
